The gradient of a state-specific multiconfigurational self-consistent field (MCSCF) energy with respect to a nuclear coordinate x is

dE/dx = Σ_pq D_pq hˣ_pq + ½ Σ_pqrs d_pqrs (pq|rs)ˣ − Σ_pq F_pq Sˣ_pq + Vˣ_nn.   (1)

THE SYMBOLS

At “E”. The nuclei are clamped, the Hamiltonian is nonrelativistic, all functions and coefficients are real, and atomic units are used (hartree Eh, bohr a₀). A finite set of linearly independent atomic orbitals (AOs) χ_μ moves with the nuclei, and its integrals are continuously differentiable in x. The molecular orbitals are φ_p = Σ_μ χ_μ C_μp. The matrix C is square, so orbital indices run over inactive, active and virtual orbitals. With S the AO overlap matrix, CᵀSC = 1. The state is Ψ = Σ_I c_I Φ_I with cᵀc = 1, over a list of orthonormal configurations that is the same at every x. A bare Σ sums over all repeated indices.

At “D and d”. The Hamiltonian is

Ĥ = Σ h_pq Ê_pq + ½ Σ (pq|rs) ê_pqrs + V_nn.   (2)

Here h contains kinetic energy and nuclear attraction, (pq|rs) is the repulsion between the densities φ_pφ_q and φ_rφ_s, and V_nn is the nuclear repulsion. With spin labels σ and σ′, Ê_pq = Σ a†_pσ a_qσ and ê_pqrs = Σ a†_pσ a†_rσ′ a_sσ′ a_qσ. Their expectation values D_pq and d_pqrs give the energy expression

W = Σ D_pq h_pq + ½ Σ d_pqrs (pq|rs) + V_nn.   (3)

D and d are quadratic forms in c whose coefficients follow from the anticommutation rules and contain neither C nor x. These rules and the reality of c give

D_pq = D_qp,   d_pqrs = d_rspq = d_qpsr.   (4)

At the superscript x. The AO integral is differentiated first, then transformed with the coefficients of the reference geometry x₀:

Sˣ_pq = Σ C_μp C_νq ∂S_μν/∂x,

and likewise for hˣ_pq and (pq|rs)ˣ. The derivative hˣ includes the motion of the AOs and that of the attracting nuclei, and Vˣ_nn = dV_nn/dx.

At “F”. The generalized Fock matrix is defined as

F_pq = Σ_r D_pr h_qr + Σ_rst d_prst (qr|st).   (5)

Its first index belongs to the densities and its second to the integrals, so its symmetry has to be proved.

FIRST ROUTE: LAGRANGE MULTIPLIERS

At “stationary”. Regard (3) as a function W(x, C, c) of unrestricted C and c. An MCSCF solution is a stationary point of W under the constraints CᵀSC = 1 and cᵀc = 1. Since C is invertible, every variation of it can be written δC = CX, that is, δφ_p = Σ_a φ_a X_ap. This changes CᵀSC by X + Xᵀ, which can be any symmetric matrix, while a variation of c along itself changes cᵀc. The constraints are therefore independent. Lagrange's theorem supplies a symmetric matrix ε and a number λ for which

L = W − Σ ε_pq [(CᵀSC)_pq − δ_pq] − λ(cᵀc − 1)   (6)

is stationary under free variations of C and c.

At the configuration-interaction (CI) condition. With H_el the matrix of Ĥ − V_nn over the configurations, W = cᵀH_el c + V_nn. Hence ∂L/∂c = 0 reads H_el c = λc, and λ = E − V_nn.

At the orbital variation. The one-electron part of W changes by

Σ D_pq (X_ap h_aq + X_aq h_pa) = 2 Σ X_ap D_pq h_aq.

The two-electron part yields four terms, one for each orbital in (pq|rs). The symmetries (4), which the integrals share, bring each varied orbital into the first position. The four terms are thus equal, and with the prefactor ½ they add up to 2 Σ X_ap d_pqrs (aq|rs). Comparison with (5) gives

δW = 2 Σ F_pa X_ap.   (7)

At the multipliers. The constraint sum in (6) changes by 2 Σ ε_pa X_ap. Because X is arbitrary, δL = 0 requires

F = ε, and therefore F = Fᵀ.   (8)

For virtual p the densities vanish, and with them row p of F. By (8) column p vanishes too, so every sum in (1) can be confined to inactive and active orbitals.

At “no response”. Let C(x), c(x) be a differentiable branch of solutions. The constraints hold along it, so E(x) = L even with ε and λ frozen at their values at x₀. The chain rule gives

dE/dx = ∂L/∂x + Σ (∂L/∂C_μp) dC_μp/dx + Σ (∂L/∂c_I) dc_I/dx.

Both sums vanish at x₀ because L is stationary there. The remaining partial derivative acts on the AO integrals and on V_nn:

∂L/∂x = Σ D_pq hˣ_pq + ½ Σ d_pqrs (pq|rs)ˣ + Vˣ_nn − Σ ε_pq Sˣ_pq.

The multiplier λ is absent because its constraint contains no x. Inserting ε = F gives (1).

At the overlap term. Write the orbital response as dC/dx = CU. Differentiating CᵀSC = 1 gives U + Uᵀ = −Sˣ. By (7) the response contributes 2 Σ F_pa U_ap, which for symmetric F equals −Σ F_pa Sˣ_pa. The overlap term is thus the part of the response that orthonormality dictates.

SECOND ROUTE: TWO VARIATIONAL INEQUALITIES

At “orbital connection”. Now define E(x) as the lowest energy attainable with the given configuration list, and let C₀ be the minimizing orbital coefficients at x₀. At another geometry these coefficients give orbitals with overlap M(x) = C₀ᵀS(x)C₀. A connection is a differentiable matrix T(x) that restores orthonormality:

TᵀMT = 1,   T(x₀) = 1.

Differentiating at x₀, where M = 1 and dM/dx = Sˣ, gives

T′ = −½Sˣ + A,   Aᵀ = −A.   (9)

Every antisymmetric A occurs, since T = M^(−1/2) exp[(x − x₀)A] is a connection. The choice A = 0 in this formula is the symmetric connection.

At the trial states. Build determinants from the transported orbitals C₀T(x) and label them by occupation numbers. In this representation Ê and ê are fixed matrices, and (2) becomes a matrix H(x) whose dependence on x lies in its integrals and in V_nn. Every orthonormal orbital set at x is C₀T(x)O with O orthogonal. The normalized trial vectors, generated by all O and all c, therefore form a set Ω that is independent of x. It is compact, being a continuous image of the orthogonal group and the unit sphere, and

E(x) = min ⟨Ψ|H(x)|Ψ⟩ over Ψ in Ω.

At the inequalities. Let Ψ₀ minimize at x₀ and Ψ_τ at x₀ + τ, and put ΔH = H(x₀ + τ) − H(x₀). Each minimizer is an admissible trial vector at the other geometry:

E(x₀ + τ) ≤ ⟨Ψ₀|H(x₀ + τ)|Ψ₀⟩,   E(x₀) ≤ ⟨Ψ_τ|H(x₀)|Ψ_τ⟩.

Subtract E(x₀) from the first inequality, and subtract the second from E(x₀ + τ):

⟨Ψ_τ|ΔH|Ψ_τ⟩ ≤ E(x₀ + τ) − E(x₀) ≤ ⟨Ψ₀|ΔH|Ψ₀⟩.   (10)

At the limit. Suppose Ψ₀ is the unique minimizer up to sign. By compactness the vectors Ψ_τ have accumulation points in Ω as τ → 0. Both bounds in (10) tend to zero, so E is continuous, and each accumulation point has energy E(x₀) and must be ±Ψ₀. Divide (10) by τ, reversing the inequalities if τ < 0. Since ΔH/τ tends to H′, the derivative at x₀, both bounds have the same limit. The derivative of E therefore exists, and

dE/dx = ⟨Ψ₀|H′|Ψ₀⟩.   (11)

At “H′”. Each transported orbital carries one factor T. The product rule shows that H′ has the form (2), with Vˣ_nn for V_nn and with the integrals

hˣ_pq + Σ_a [T′_ap h_aq + T′_aq h_pa],

(pq|rs)ˣ + Σ_a [T′_ap (aq|rs) + T′_aq (pa|rs) + T′_ar (pq|as) + T′_as (pq|ra)].

Contract the first line with D and the second with ½d. By (4), the two bracketed terms of the first line contribute equally, as do the four of the second. Together they give

2 Σ T′_ap [Σ_q D_pq h_aq + Σ_qrs d_pqrs (aq|rs)] = 2 Σ F_pa T′_ap.

Insert (9), and call the right side of (1) G. Then

⟨Ψ₀|H′|Ψ₀⟩ = G + Σ (F_pa − F_ap) A_ap.   (12)

At “independent of the connection”. Taking A = 0 in (11) and (12) proves (1). Moreover, E(x) was defined without any connection, so the last sum in (12) must vanish for every antisymmetric A. This forces F = Fᵀ, here obtained without multipliers.

WHAT EACH ROUTE ASSUMES

At both routes. They share a fixed configuration list, linearly independent AOs with differentiable integrals, and orbitals and CI coefficients optimized for the very energy that is differentiated. Neither uses completeness of the basis.

At the first route. It needs a stationary point and a differentiable branch through it. The implicit function theorem supplies that branch if the integrals are twice continuously differentiable and the Hessian in nonredundant parameters is nonsingular. The signs of the Hessian eigenvalues never enter, so the proof covers saddle points, including excited-state solutions.

At the second route. It needs a global minimum over Ω, unique up to sign. It uses no Hessian and no derivative of the optimized C or c, and the differentiability of E is a conclusion. If several states share the minimum, the upper bound in (10) holds for each, and every accumulation point of Ψ_τ is one of them. The right-hand slope of E is then the smallest of their values of ⟨Ψ|H′|Ψ⟩, and the left-hand slope is the largest.

At “state-specific”. Suppose c is an eigenvector of H_el but the orbitals come from another condition, such as minimizing an average over states. Equation (7) still holds, while (8) no longer follows. Inserting U = −½Sˣ + A into (7) leaves the last sum of (12) in the gradient, with A now the antisymmetric part of the actual orbital response.

THE BOND FORCE OF H₂

At “6-31G”. Put the nuclei at z = 0 and z = R, with x = R = 2.0 a₀. Each carries two s functions whose parameters are given. The inner one contracts normalized Gaussians of exponents 18.7311370, 2.8253937 and 0.6401217 a₀⁻² with coefficients 0.03349460, 0.23472695 and 0.81375733. The outer one has exponent 0.1612778 a₀⁻².

For primitives of exponents α and β centred at z_α and z_β, set ζ = α + β, η = αβ/ζ, l = z_α − z_β and P = (αz_α + βz_β)/ζ. Define f(ρ, y) = erf(y√ρ)/y, with f(ρ, 0) = 2√(ρ/π). The Gaussian product theorem gives

S_αβ = (4αβ/ζ²)^(3/4) exp(−ηl²),

h_αβ = S_αβ [η(3 − 2ηl²) − f(ζ, P) − f(ζ, P − R)],

(αβ|α′β′) = S_αβ S_α′β′ f(ζζ′/(ζ + ζ′), P − P′),

where primes mark the second pair. Their R-derivatives supply the derivative integrals.

At “CAS(2,2)”. The complete active space holds two electrons in φ₁, taken as σg, and φ₂, taken as σu. The gerade singlet is Ψ = c₁|φ₁²⟩ + c₂|φ₂²⟩. Its nonzero density elements are D₁₁ = d₁₁₁₁ = 2c₁², D₂₂ = d₂₂₂₂ = 2c₂² and d₁₂₁₂ = d₂₁₂₁ = 2c₁c₂. Hence

W = c₁²[2h₁₁ + (11|11)] + c₂²[2h₂₂ + (22|22)] + 2c₁c₂(12|12) + 1/R,

F₁₁ = 2c₁²[h₁₁ + (11|11)] + 2c₁c₂(12|12),

and F₂₂ follows by exchanging 1 and 2. Elements of F between g and u orbitals vanish by symmetry, so a minimum among symmetry-adapted orbitals is stationary under all orbital rotations.

Each active orbital has one free parameter, the ratio of its outer to its inner coefficient. Minimization gives the ratios 1.140 for φ₁ and 1.039 for φ₂, with c₁ = 0.9836, c₂ = −0.1803 and E = -1.114990 Eh. The Fock elements are F₁₁ = −1.049 Eh and F₂₂ = −0.06369 Eh, and the overlap derivatives are Sˣ₁₁ = −0.1841 a₀⁻¹ and Sˣ₂₂ = 0.6001 a₀⁻¹.

At the four terms. In Eh/a₀, equation (1) consists of

2c₁²hˣ₁₁ + 2c₂²hˣ₂₂ = 0.768471,

c₁²(11|11)ˣ + c₂²(22|22)ˣ + 2c₁c₂(12|12)ˣ = -0.284488,

−F₁₁Sˣ₁₁ − F₂₂Sˣ₂₂ = -0.154977,

−1/R² = -0.250000.

Their sum is dE/dR = 0.079006 Eh/a₀, smaller in magnitude than the overlap term. The force on the nucleus at z = R is −dE/dR, so in this model it points toward the other nucleus.

At the numerical check. Reoptimizing at R ± τ, with τ = 0.001 a₀, gives a central-difference slope of 0.079006 Eh/a₀. The same two solutions give dc₂/dR = −0.136 a₀⁻¹, a nonzero response that (1) did not need. Transporting the frozen state instead, with A_pq = 1/5 a₀⁻¹ for all p < q, gives a central-difference slope of 0.079006 Eh/a₀.

The symmetric connection preserves the g and u labels, so (10) applies within the symmetry-adapted trial states. Divided by τ, in Eh/a₀, it reads

0.078954 ≤ 0.079017 ≤ 0.079079.